# Fermion Doubling in the Radial Dirac Equation and Two Cures: verification in Python

```python
"""
Result under test: with central differences the radial Dirac matrices for
kappa and -kappa are unitarily equivalent, so each holds a false copy of the
other's levels; a staggered grid removes that copy, and a strong enough
Wilson term lifts it out of the gap.
Units: hbar = m = c = 1 (length: reduced Compton wavelength, energy: m c^2).
P, Q: large and small radial functions; h: grid step; w: Wilson strength.
H = [[V+1, -d/dr + kappa/r], [d/dr + kappa/r, V-1]],
V = -g/sqrt(r^2+a^2), a smooth model potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

g, a, R = 0.8, 1.0, 40.0
h_coarse, h_fine = 0.1, 0.05


def potential(r):
    return -g / np.sqrt(r * r + a * a)


def central_derivative(n, h):
    return (np.eye(n, k=1) - np.eye(n, k=-1)) / (2 * h)


def central_matrix(kappa, h, w=0.0):
    n = int(round(R / h)) - 1
    r = h * np.arange(1, n + 1)
    D = central_derivative(n, h)
    K = np.diag(kappa / r)
    W = w / (2 * h) * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))
    V = np.diag(potential(r))
    one = np.eye(n)
    return np.block([[V + one + W, -D + K], [D + K, V - one - W]])


def staggered_matrix(kappa, h):
    n = int(round(R / h)) - 1
    r_p = h * np.arange(1, n + 1)
    # The half point next to the origin is kept only for kappa > 0.
    r_q = r_p - h / 2 if kappa > 0 else r_p + h / 2
    right = 1 / h + kappa / (2 * r_q)
    left = -1 / h + kappa / (2 * r_q)
    if kappa > 0:
        A = np.diag(right) + np.diag(left[1:], -1)
    else:
        A = np.diag(left) + np.diag(right[:-1], 1)
    return np.block([[np.diag(potential(r_p) + 1), A.T],
                     [A, np.diag(potential(r_q) - 1)]])


def gap_states(H):
    return eigh(H, subset_by_value=(-0.95, 0.99))


def outer_value(energy, kappa):
    """P(R) of the regular solution, for one energy or an array of them."""
    E = np.atleast_1d(np.asarray(energy, dtype=float))
    m = len(E)
    r0 = 1e-3
    v0 = potential(r0)
    if kappa == -1:
        start = np.concatenate([np.ones(m), -(E - 1 - v0) * r0 / 3])
    else:
        start = np.concatenate([(E + 1 - v0) * r0 / 3, np.ones(m)])

    def slope(r, y):
        P, Q = y[:m], y[m:]
        v = potential(r)
        return np.concatenate([-kappa * P / r + (E - v + 1) * Q,
                               kappa * Q / r - (E - v - 1) * P])

    sol = solve_ivp(slope, (r0, R), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:m, -1]


def reference_levels(kappa, count):
    scan = np.linspace(0.25, 0.985, 100)
    values = outer_value(scan, kappa)
    cells = np.where(values[:-1] * values[1:] < 0)[0][:count]
    assert len(cells) == count
    return [brentq(lambda e: outer_value(e, kappa)[0],
                   scan[i], scan[i + 1], xtol=1e-11) for i in cells]


# Dispersion laws from explicit periodic matrices without the kappa/r term.
n_ring, h = 32, h_coarse
T = np.roll(np.eye(n_ring), 1, axis=1)
one = np.eye(n_ring)
k = 2 * np.pi * np.arange(n_ring) / (n_ring * h)
D_ring = (T - T.T) / (2 * h)
F_ring = (T - one) / h
W_ring = (2 * one - T - T.T) / (2 * h)


def ring_energies(derivative, mass):
    H = np.block([[mass, derivative.T], [derivative, -mass]])
    return np.linalg.eigvalsh(H)[n_ring:]


ring_c = ring_energies(D_ring, one)
ring_s = ring_energies(F_ring, one)
ring_w = ring_energies(D_ring, one + W_ring)
half_sine = 4 * np.sin(k * h / 2) ** 2 / h ** 2
assert np.allclose(ring_c, np.sort(np.sqrt(1 + np.sin(k*h)**2 / h**2)), atol=1e-8)
assert np.allclose(ring_s, np.sort(np.sqrt(1 + half_sine)), atol=1e-8)
assert np.allclose(ring_w, np.sort(np.sqrt(1 + (1 + h) * half_sine)), atol=1e-8)
thresholds = [int(np.sum(abs(x - 1) < 1e-8)) for x in (ring_c, ring_s, ring_w)]
assert thresholds == [2, 1, 1]

# Centrifugal coefficient felt by smooth and by alternating vectors.
n_test, h_test, kappa_test = 400, 0.01, 2
r_test = h_test * np.arange(1, n_test + 1)
D_test = central_derivative(n_test, h_test)
A_test = D_test + np.diag(kappa_test / r_test)
remainder = A_test.T @ A_test + D_test @ D_test
smooth = np.exp(-(r_test - 2) ** 2)
signs = (-1.0) ** np.arange(n_test)
mid = n_test // 2 - 1
coefficients = [(remainder @ f)[mid] * r_test[mid] ** 2 / f[mid]
                for f in (smooth, signs * smooth)]
assert abs(coefficients[0] - kappa_test * (kappa_test + 1)) < 5e-3
assert abs(coefficients[1] - kappa_test * (kappa_test - 1)) < 5e-3

# Independent levels from the differential equations.
E_1s, E_2s = reference_levels(-1, 2)
E_2p = reference_levels(+1, 1)[0]
assert E_1s < E_2p < E_2s
union = np.array([E_1s, E_2p, E_2s])

# Exact equivalence of the central-difference matrices.
H_plus = central_matrix(+1, h_coarse)
H_minus = central_matrix(-1, h_coarse)
n = len(H_plus) // 2
alternate = (-1.0) ** np.arange(n)
S = np.concatenate([alternate, -alternate])
mapping_error = np.max(abs(S[:, None] * H_plus * S[None, :] - H_minus))
assert mapping_error < 1e-12

c_plus, vec_plus = gap_states(H_plus)
c_minus, vec_minus = gap_states(H_minus)
c_fine = gap_states(central_matrix(+1, h_fine))[0]
assert np.max(abs(c_plus[:3] - union)) < 2e-3
assert np.max(abs(c_minus[:3] - union)) < 2e-3


def neighbour_correlation(vectors):
    P = vectors[:n, :3]
    return np.sum(P[1:] * P[:-1], axis=0) / np.sum(P * P, axis=0)


corr_plus = neighbour_correlation(vec_plus)
corr_minus = neighbour_correlation(vec_minus)
assert np.all(corr_plus * np.array([-1, 1, -1]) > 0.95)
assert np.all(corr_minus * np.array([1, -1, 1]) > 0.95)

# Both remedies, each at two grid steps.
stag, wils = {}, {}
for step in (h_coarse, h_fine):
    for kappa in (-1, 1):
        stag[kappa, step] = gap_states(staggered_matrix(kappa, step))[0]
        wils[kappa, step] = gap_states(central_matrix(kappa, step, 1.0))[0]
cut_low, cut_high = (E_1s + E_2p) / 2, (E_2p + E_2s) / 2
for levels in (stag, wils):
    for step in (h_coarse, h_fine):
        assert np.sum(levels[1, step] < cut_low) == 0
        assert np.sum(levels[-1, step] < cut_high) == 1
for step in (h_coarse, h_fine):
    assert np.max(abs(stag[-1, step][:2] - np.array([E_1s, E_2s]))) < 2e-3
    assert abs(stag[1, step][0] - E_2p) < 2e-3

# Convergence orders for 1s and 2p1/2.
exact = np.array([E_1s, E_2p])
err_c = [c_plus[:2] - exact, c_fine[:2] - exact]
err_s = [np.array([stag[-1, s][0], stag[1, s][0]]) - exact
         for s in (h_coarse, h_fine)]
wilson_levels = [np.array([wils[-1, s][0], wils[1, s][0]])
                 for s in (h_coarse, h_fine)]
err_w = [x - exact for x in wilson_levels]
ratio_c, ratio_s, ratio_w = [e[0] / e[1] for e in (err_c, err_s, err_w)]
assert np.all((ratio_c > 3) & (ratio_c < 5))
assert np.all((ratio_s > 3) & (ratio_s < 5))
assert np.all((ratio_w > 1.6) & (ratio_w < 2.4))
extrapolated = 2 * wilson_levels[1] - wilson_levels[0]
assert np.all(abs(extrapolated - exact) < 0.4 * abs(err_w[1]))

# Wilson shift of the true 1s against first-order perturbation theory.
v = vec_minus[:, 0]
beta_W = central_matrix(-1, h_coarse, 1.0) - H_minus
shift_first = v @ beta_W @ v
shift_full = wils[-1, h_coarse][0] - c_minus[0]
assert abs(shift_full / shift_first - 1) < 0.2

# A weak Wilson term lifts the false 1s in the kappa=+1 matrix.
w_weak = 0.001
u = vec_plus[:, 0]
beta_mean = np.sum(u[:n] ** 2) - np.sum(u[n:] ** 2)
lift_formula = 2 * w_weak / h_coarse * beta_mean
lift_full = gap_states(central_matrix(1, h_coarse, w_weak))[0][0] - c_plus[0]
assert abs(lift_full / lift_formula - 1) < 0.05

keV = const.m_e * const.c ** 2 / const.e / 1000
step_bohr = 0.01
step_compton = step_bohr / const.fine_structure


def row(values, digits=6):
    return "  ".join(f"{x:.{digits}f}" for x in values)


print("Natural units: energy m c^2, length hbar/(m c), unless stated")
print(f"model: g = {g}, a = {a}, box radius = {R}")
print(f"grid steps: {h_coarse}, {h_fine}")
print(f"ring: {n_ring} points, step {h_coarse}; order central, staggered, Wilson w=1")
print("number of positive states at E=1:", *thresholds)
print("highest ring energy:", row([x[-1] for x in (ring_c, ring_s, ring_w)], 4))
print(f"doubler momentum pi/h at h={h_coarse}: {np.pi / h_coarse:.4f}")
print(f"centrifugal coefficient, kappa={kappa_test}, smooth: {coefficients[0]:.4f}")
print(f"centrifugal coefficient, kappa={kappa_test}, alternating: {coefficients[1]:.4f}")
print("reference E of 1s, 2p1/2, 2s:", row(union))
print("binding of 1s, 2p1/2 (keV):", row((1 - exact) * keV, 3))
print(f"largest element of S H(+1) S - H(-1): {mapping_error:.1e}")
print("central kappa=+1, h=0.1, lowest three E in the gap:", row(c_plus[:3]))
print("central kappa=-1, h=0.1, lowest three E in the gap:", row(c_minus[:3]))
print("neighbour correlation of P, kappa=+1:", row(corr_plus, 4))
print("neighbour correlation of P, kappa=-1:", row(corr_minus, 4))
for name, levels in (("staggered", stag), ("Wilson w=1", wils)):
    for step in (h_coarse, h_fine):
        print(f"{name}, h={step}, kappa=-1, lowest two E in the gap:", row(levels[-1, step][:2]))
        print(f"{name}, h={step}, kappa=+1, lowest E in the gap:", row(levels[1, step][:1]))
for name, err, ratio in (("central", err_c, ratio_c),
                         ("staggered", err_s, ratio_s),
                         ("Wilson", err_w, ratio_w)):
    print(f"{name} error of 1s, 2p1/2 at h=0.1:", row(err[0], 7))
    print(f"{name} error of 1s, 2p1/2 at h=0.05:", row(err[1], 7))
    print(f"{name} error ratio of 1s, 2p1/2:", row(ratio, 3))
print("Wilson extrapolated E of 1s, 2p1/2:", row(extrapolated))
print("Wilson extrapolated error of 1s, 2p1/2:", row(extrapolated - exact, 7))
print(f"Wilson 1s shift at h=0.1, full: {shift_full:.6f}")
print(f"Wilson 1s shift at h=0.1, first order: {shift_first:.6f}")
print(f"weak Wilson strength w: {w_weak}; mean beta of false 1s: {beta_mean:.5f}")
print(f"lift of false 1s, full: {lift_full:.6f}; formula: {lift_formula:.6f}")
print(f"step {step_bohr} bohr in reduced Compton wavelengths: {step_compton:.4f}")
print(f"Wilson w=1 kinetic factor at that step: {1 + step_compton:.4f}")
print("done: every assertion held")
```

Printed output:

```
Natural units: energy m c^2, length hbar/(m c), unless stated
model: g = 0.8, a = 1.0, box radius = 40.0
grid steps: 0.1, 0.05
ring: 32 points, step 0.1; order central, staggered, Wilson w=1
number of positive states at E=1: 2 1 1
highest ring energy: 10.0499  20.0250  21.0000
doubler momentum pi/h at h=0.1: 31.4159
centrifugal coefficient, kappa=2, smooth: 5.9999
centrifugal coefficient, kappa=2, alternating: 2.0001
reference E of 1s, 2p1/2, 2s: 0.802337  0.916821  0.933476
binding of 1s, 2p1/2 (keV): 101.005  42.505
largest element of S H(+1) S - H(-1): 0.0e+00
central kappa=+1, h=0.1, lowest three E in the gap: 0.802209  0.916757  0.933413
central kappa=-1, h=0.1, lowest three E in the gap: 0.802209  0.916757  0.933413
neighbour correlation of P, kappa=+1: -0.9987  0.9997  -0.9994
neighbour correlation of P, kappa=-1: 0.9987  -0.9997  0.9994
staggered, h=0.1, kappa=-1, lowest two E in the gap: 0.802215  0.933424
staggered, h=0.1, kappa=+1, lowest E in the gap: 0.916835
staggered, h=0.05, kappa=-1, lowest two E in the gap: 0.802307  0.933463
staggered, h=0.05, kappa=+1, lowest E in the gap: 0.916824
Wilson w=1, h=0.1, kappa=-1, lowest two E in the gap: 0.813245  0.938585
Wilson w=1, h=0.1, kappa=+1, lowest E in the gap: 0.918955
Wilson w=1, h=0.05, kappa=-1, lowest two E in the gap: 0.807967  0.936142
Wilson w=1, h=0.05, kappa=+1, lowest E in the gap: 0.917924
central error of 1s, 2p1/2 at h=0.1: -0.0001287  -0.0000632
central error of 1s, 2p1/2 at h=0.05: -0.0000321  -0.0000158
central error ratio of 1s, 2p1/2: 4.005  4.007
staggered error of 1s, 2p1/2 at h=0.1: -0.0001224  0.0000139
staggered error of 1s, 2p1/2 at h=0.05: -0.0000305  0.0000035
staggered error ratio of 1s, 2p1/2: 4.007  3.993
Wilson error of 1s, 2p1/2 at h=0.1: 0.0109081  0.0021338
Wilson error of 1s, 2p1/2 at h=0.05: 0.0056302  0.0011030
Wilson error ratio of 1s, 2p1/2: 1.937  1.934
Wilson extrapolated E of 1s, 2p1/2: 0.802689  0.916893
Wilson extrapolated error of 1s, 2p1/2: 0.0003522  0.0000722
Wilson 1s shift at h=0.1, full: 0.011037
Wilson 1s shift at h=0.1, first order: 0.011665
weak Wilson strength w: 0.001; mean beta of false 1s: 0.88690
lift of false 1s, full: 0.017742; formula: 0.017738
step 0.01 bohr in reduced Compton wavelengths: 1.3704
Wilson w=1 kinetic factor at that step: 2.3704
done: every assertion held
```
